# How p-d mixing reduces or inverts spin-orbit splitting: CuCl and ZnO

## The decision: may the cation 3d shell be frozen?

Setting up a projector augmented-wave (PAW) calculation for CuCl or ZnO requires a choice: the filled cation 3d shell can be frozen into the core or kept among the valence states. If the spin-orbit splitting of the valence top is wanted, this choice can decide its sign. Freezing the shell removes its freedom to hybridize with the anion p states, and that hybridization supplies a negative contribution to the splitting. A functional or correction that moves the d level changes the same contribution.

Take first a zinc-blende crystal at the zone centre, in a mean-field picture. Without spin the valence top is threefold degenerate, of symmetry t2. Spin-orbit coupling divides its six spin states into a fourfold level Γ8 and a twofold level Γ7. Define

$$\Delta=E(\Gamma_8)-E(\Gamma_7).$$

A pure p shell has $\Delta>0$; inverted order means $\Delta<0$. With weights $w_p$ of anion p and $w_d$ of cation d, the leading-order result derived below is

$$\Delta^{(1)}=\tfrac32\,(w_p\xi_p-w_d\xi_d),\qquad w_p+w_d=1,$$

where $\xi_p,\xi_d>0$ are the atomic spin-orbit constants. The model keeps one anion p shell and one cation d shell in an orthonormal basis.

## Contribution of the spheres: the constants ξ

Near a nucleus the potential is nearly spherical, and the spin-orbit operator in Hartree units, with $\hbar=1$ and fine-structure constant $\alpha$, is

$$h_{\rm so}=\frac{\alpha^2}{2}\,\frac1r\frac{dV}{dr}\,\mathbf L\cdot\mathbf S .$$

For a shell with normalized radial function $u(r)/r$, the radial average gives $\xi\,\mathbf L\cdot\mathbf S$ with

$$\xi=\frac{\alpha^2}{2}\int_0^\infty u^2\,\frac1r\frac{dV}{dr}\,dr .$$

Close to the nucleus $dV/dr\approx Z/r^2$, so the integrand carries a factor $1/r^3$ that favours the inner region. The table gives results for free neutral atoms in a spherical, non-spin-polarized, nonrelativistic local-density approximation, with spheres of radius 1 bohr.

| Shell | ξ (meV) | share of ξ inside | share of norm inside |
|---|---:|---:|---:|
| Cl 3p | 84.0 | 0.990 | 0.110 |
| Cu 3d | 109.8 | 0.994 | 0.598 |
| O 2p | 24.5 | 0.981 | 0.431 |
| Zn 3d | 144.9 | 0.996 | 0.674 |

This is why PAW can treat spin-orbit coupling as an on-site term within the spheres. It also carries a warning: $w_p$ and $w_d$ are weights of whole normalized orbitals, not charges inside spheres. A small sphere holds 11% of the Cl 3p norm but 60% of the Cu 3d norm, so raw charges in these equal spheres would overstate the d share. With other radii the bias can differ. The norm shares of Cu, O and Zn rise by about 0.001 under a finer radial integration; the $\xi$ values are converged to the digits shown.

The constants were tested against the Dirac equation in the same potentials. Since $\mathbf L\cdot\mathbf S$ equals $l/2$ for $j=l+\frac12$ and $-(l+1)/2$ for $j=l-\frac12$, the Dirac splitting divided by $l+\frac12$ should be close to $\xi$. It agrees within about 2% for all four shells. This confirms the evaluation of $\xi$ in the given local potential, not its physical size. A Breit-Pauli mean-field operator, which includes exchange and spin-other-orbit terms, gives about 19 meV for O 2p and 77 meV for Cl 3p on local-density orbitals, and lowers the two d constants by roughly 10 to 15%.

Two kinds of cross term are absent from the model. Within a sphere, $\mathbf L$ does not change $l$. Spin-orbit elements between orbitals on different atoms are neglected, so the p and d contributions add separately in first order. This second step is an approximation: in a crystal the anion tails reach into the cation sphere and couple to the d shell there. Such terms enter with $\sqrt{w_pw_d}$, which falls more slowly than $w_d$, so they can matter even when the d weight is small. The thresholds below are therefore those of the model.

## Contribution of the bonds: which d orbitals enter

At the zone centre all equivalent neighbours have the same Bloch phase, so hoppings are simply summed. Let $\mathbf n$ be the unit vector from the cation to an anion. Write a d orbital as a harmonic polynomial $f$, normalized so that a d orbital pointing along $\mathbf n$ has $f(\mathbf n)=1$; for example $f=\sqrt3\,yz$. Its σ amplitude along the bond is $f(\mathbf n)$. Its π amplitude is the transverse gradient divided by $\sqrt3$: for a bond along $z$, the orbital $\sqrt3\,zx$ has transverse gradient $\sqrt3\,\hat{\mathbf x}$ and must have unit π amplitude. The hopping to the three p orbitals is thus

$$\mathbf T=V_{pd\sigma}f\,\mathbf n+\frac{V_{pd\pi}}{\sqrt3}\left[\nabla f-\mathbf n(\mathbf n\cdot\nabla f)\right].$$

For $f=\sqrt3\,yz$, $\nabla f=\sqrt3(0,n_z,n_y)$. Because $f$ is quadratic, $\mathbf n\cdot\nabla f=2f=2\sqrt3\,n_yn_z$. Hence

$$T_x=(\sqrt3V_{pd\sigma}-2V_{pd\pi})\,n_xn_yn_z,$$
$$T_y=\sqrt3V_{pd\sigma}n_y^2n_z+V_{pd\pi}(n_z-2n_y^2n_z),$$

and $T_z$ follows by exchanging $y$ and $z$.

The four tetrahedral directions are $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. All have $n_xn_yn_z=1/(3\sqrt3)$ and $n_y^2=\frac13$, while $\sum\mathbf n=0$. So $T_y$ and $T_z$ sum to zero, and $T_x$ sums to

$$V=\frac{4}{3\sqrt3}\left(\sqrt3V_{pd\sigma}-2V_{pd\pi}\right).$$

Cyclic permutation gives the pairs $x\leftrightarrow yz$, $y\leftrightarrow zx$, $z\leftrightarrow xy$, all with the same $V$.

The remaining d orbitals, $x^2-y^2$ and $3z^2-r^2$, form the e pair. Their $f$ vanishes on all four bonds because $n_x^2=n_y^2=n_z^2$. Their gradients are linear in $\mathbf n$ and sum to zero. They do not mix with p here.

With six octahedral neighbours, $\mathbf T(-\mathbf n)=-\mathbf T(\mathbf n)$ makes opposite bonds cancel. The zone-centre mixing thus depends on the tetrahedral site's lack of inversion symmetry.

## The d contribution has the opposite sign

Use $L_z=-i(x\partial_y-y\partial_x)$. On the p functions,

$$L_zx=iy,\qquad L_zy=-ix,\qquad L_zz=0.$$

Name the d partners found above $X=yz$, $Y=zx$, $Z=xy$. Then

$$L_zX=-i\,zx=-iY,\qquad L_zY=+i\,yz=+iX,$$
$$L_zZ=-i(x^2-y^2).$$

The last function belongs to e, so projection $P$ onto t2 removes it. Comparing the two sets, the matrix of $L_z$ within t2 is minus that within p. Cyclic permutation gives the other components:

$$P\,\mathbf L\,P=-\boldsymbol{\ell},$$

where $\boldsymbol\ell$ denotes the ordinary $l=1$ matrices, acting on $(x,y,z)$ or on $(X,Y,Z)$.

The sign has a direct picture. The p combination $x+iy$ satisfies $L_z(x+iy)=+(x+iy)$. The bonds attach it to $X+iY$, for which

$$L_z(X+iY)=-iY+i(iX)=-(X+iY).$$

When the p part circulates one way about $z$, its d partner circulates the other way. The spin sees opposite orbital moments on the two atoms. The radial constant $\xi_d$ remains positive; the reversal is in the angular part.

Within e, $L_z(x^2-y^2)=4i\,xy$ lies in t2 and $L_z(3z^2-r^2)=0$. The e block of $L_z$ is therefore zero, and cubic rotations, which map e into itself, give the same for $L_x$ and $L_y$. The reversed sign is thus a property of the t2 subset, not of a whole d shell.

## Adding the two first-order contributions

Write the antibonding states as $|+,i\rangle=a|p_i\rangle+b|D_i\rangle$, with $a^2=w_p$, $b^2=w_d$ and $D_i=X,Y,Z$. In this space the spin-orbit operator becomes

$$a^2\xi_p\,\boldsymbol\ell\cdot\mathbf S+b^2\xi_d(-\boldsymbol\ell\cdot\mathbf S)
=(w_p\xi_p-w_d\xi_d)\,\boldsymbol\ell\cdot\mathbf S.$$

Let $\mathbf J=\boldsymbol\ell+\mathbf S$ be the effective total angular momentum. Then

$$\boldsymbol\ell\cdot\mathbf S=\tfrac12\left[J(J+1)-2-\tfrac34\right],$$

which is $+\frac12$ for the fourfold $J=\frac32$ level, Γ8, and $-1$ for the twofold $J=\frac12$ level, Γ7. Their difference is $\frac32$, which gives the stated $\Delta^{(1)}$.

Setting it to zero with $w_p=1-w_d$ gives $\xi_p-w_d(\xi_p+\xi_d)=0$, so inversion begins at

$$w^*=\frac{\xi_p}{\xi_p+\xi_d}.$$

For Cu-Cl this is $84.0/(84.0+109.8)=0.433$. For Zn-O it is $24.5/(24.5+144.9)=0.145$. Oxygen has a small $\xi_p$ and zinc a larger $\xi_d$, so a modest d admixture is enough. These thresholds belong to the neutral-atom constants and move by a few hundredths with the choice of $\xi$. For ions in the same approximation, with the anions held by a charged sphere of about the ionic radius, $\xi$ is near 73 meV for Cl$^-$, 17 meV for O$^{2-}$, 111 meV for Cu$^+$ and 148 meV for Zn$^{2+}$, which gives $w^*\approx0.40$ and $0.11$. A Zn-O d weight of one tenth then lies almost on the threshold.

## What sets the d weight

Put the p level at zero and the d level at $\delta=\varepsilon_d-\varepsilon_p$. Each pair has the matrix

$$\begin{pmatrix}0&V\\V&\delta\end{pmatrix},\qquad
E_\pm=\frac{\delta\pm R}{2},\qquad R=\sqrt{\delta^2+4V^2}.$$

The first row gives $Vb=E_+a$, hence $w_d=E_+^2/(E_+^2+V^2)$. The determinant gives $V^2=-E_+E_-$, so

$$w_d=\frac{E_+}{E_+-E_-}=\frac12\left(1+\frac{\delta}{R}\right).$$

For a deep d level, $\delta\to-\infty$, this tends to $V^2/\delta^2$ and the p splitting returns. For a d level far above p, $w_d\to1$ and the first-order expression tends to $-\frac32\xi_d$, but it is no longer valid there. The distance from the antibonding level to the unmixed e level at $\delta$ shrinks as $V^2/\delta$, and once it is comparable with $\xi_d$ the two levels must be treated together. The top then becomes the $j=\frac52$ level of a free d shell, in which Γ7 and Γ8 coincide, so the full splitting tends to zero.

The sensitivity to the d position follows from

$$\frac{dw_d}{d\delta}=\frac12\left(\frac1R-\frac{\delta^2}{R^3}\right)=\frac{2V^2}{R^3},\qquad
\frac{d\Delta^{(1)}}{d\delta}=-\frac{3V^2}{R^3}(\xi_p+\xi_d).$$

Raising the d level always lowers $\Delta^{(1)}$ in this model when $V\ne0$. The full splitting follows this trend only while the e level stays well below the top.

## Second-order contributions

Spin-orbit coupling also links the valence top to other levels.

**Through the e states.** In a free d shell $\mathbf L\cdot\mathbf S$ is $1$ for $j=\frac52$ and $-\frac32$ for $j=\frac32$. In cubic symmetry these become Γ7+Γ8 and Γ8. The two Γ8 sets can equally be built from t2, with diagonal element $-\frac12$, and from e, with diagonal element 0. If $c$ is their coupling, the determinant requires

$$\left(-\tfrac12\right)(0)-|c|^2=(1)\left(-\tfrac32\right),\qquad |c|^2=\tfrac32.$$

The e states with spin contain no Γ7. With the e level at $\delta$, only Γ8 is shifted, by

$$\Delta_e=\frac32\,\frac{w_d\xi_d^2}{E_+-\delta}>0.$$

It is positive because the antibonding level lies above the e level. This term opposes the inversion.

**Through the bonding t2 states.** These are $-b|p_i\rangle+a|D_i\rangle$. Their coupling to the top is $-ab(\xi_p+\xi_d)$ times $\boldsymbol\ell\cdot\mathbf S$. Squaring gives factors $\frac14$ for Γ8 and $1$ for Γ7; both levels are pushed up, Γ7 more strongly:

$$\Delta_b=\left(\tfrac14-1\right)\frac{w_pw_d(\xi_p+\xi_d)^2}{R}
=-\frac34\,\frac{w_pw_d(\xi_p+\xi_d)^2}{R}.$$

The expansion needs $\xi$ to be small compared with the level separations. When both constants were scaled down together, the remainder beyond second order fell as the third power, as tested by diagonalization.

## Weighing the contributions

The values of $\delta$ and $V$ below are chosen round parameters, not results for the solids. The constants $\xi$ are the atomic ones.

**Cu-Cl pair, d above p.** Take $\delta=1$ eV and $V=1.2$ eV. Then $R=\sqrt{1+5.76}=2.6$ eV and $w_d=\frac12(1+1/2.6)=0.692$, well above $0.433$. The contributions are

- anion p: $\frac32(0.308)(84.0)\approx+38.7$ meV;
- cation d: $-\frac32(0.692)(109.8)\approx-114.0$ meV;
- coupling to e: $+15.6$ meV;
- coupling to bonding t2: $-2.3$ meV.

First order gives $-75.3$ meV, second order brings it to $-61.9$ meV, and diagonalization of all 16 spin states gives $-62.0$ meV. The e term removes about a fifth of the first-order inversion, because the e level is just 0.8 eV below the top.

Switching off one atom's coupling isolates its role. With chlorine alone $\Delta=+38.3$ meV; with copper alone it is $-98.8$ meV. Their sum, $-60.5$ meV, differs slightly from the full result, mainly because second order contains a product $\xi_p\xi_d$, which contributes about $-1.1$ meV; the rest is of higher order.

**Zn-O pair, d below p.** Two mixing strengths fall on opposite sides of the threshold.

| | weaker | stronger |
|---|---:|---:|
| δ, V (eV) | −4, 1.5 | −3, 2 |
| $w_d$ | 0.100 | 0.200 |
| p part (meV) | +33.1 | +29.4 |
| d part (meV) | −21.7 | −43.5 |
| second order, total (meV) | +0.3 | +0.9 |
| diagonalized Δ (meV) | +11.7 | −13.2 |

In the weaker case a d weight of one tenth cancels about two thirds of the p part: the splitting is reduced, not inverted. Doubling the weight inverts it. At the weaker point the derivative above is about $-9$ meV per eV of d-level shift, so an error of 1 eV in the d position is comparable with the whole splitting. Indeed, at $V=1.5$ eV the diagonalized splitting vanishes at $\delta=-2.99$ eV.

The diagonalized zero lies at $w_d=0.147$ for Zn-O, in both cases, and at $0.443$ for Cu-Cl. Each is slightly above $w^*$, since the net second-order term is positive there and a little more d weight is needed to cancel it.

## The crystal-field contribution in wurtzite ZnO

ZnO is usually wurtzite, where a crystal field along the hexagonal axis also splits the valence top. In the quasi-cubic approximation the spin-orbit term keeps its cubic form:

$$H=\Delta_{\rm cf}\ell_z^2+\tfrac23\Delta\,\boldsymbol\ell\cdot\mathbf S .$$

The factor $\frac23$ compensates the difference $\frac32$ found above. The state $|m{=}1,\uparrow\rangle$ and its time-reversed partner form Γ9, with $\boldsymbol\ell\cdot\mathbf S=\frac12$:

$$E_9=\Delta_{\rm cf}+\tfrac13\Delta.$$

The states $|1,\downarrow\rangle$ and $|0,\uparrow\rangle$ have diagonal $\boldsymbol\ell\cdot\mathbf S$ elements $-\frac12$ and $0$, and coupling $1/\sqrt2$. They give the Γ7 matrix

$$\begin{pmatrix}\Delta_{\rm cf}-\Delta/3&\sqrt2\Delta/3\\ \sqrt2\Delta/3&0\end{pmatrix}.$$

Evaluating its characteristic polynomial at $E_9$ yields

$$(E_9-E_{7+})(E_9-E_{7-})=\tfrac23\Delta\left(\Delta_{\rm cf}+\tfrac13\Delta\right)-\tfrac29\Delta^2=\tfrac23\Delta_{\rm cf}\Delta.$$

Let $\Delta_{\rm cf}>0$. If $\Delta<0$, the product is negative, so Γ9 lies between the two Γ7 levels and Γ7 is on top. If $\Delta>0$, both factors have the same sign; their sum is $\Delta_{\rm cf}+\Delta>0$, so Γ9 is on top.

For a chosen $\Delta_{\rm cf}=40$ meV, the weaker mixing puts Γ9 at 43.9 meV, above Γ7 at 36.9 meV. The stronger mixing puts Γ7 at 45.3 meV, above Γ9 at 35.6 meV. The assignment of the measured ZnO levels has been disputed, and these chosen parameters do not settle it. Within the quasi-cubic approximation and for $\Delta_{\rm cf}>0$, the order follows the sign of $\Delta$. In the two-shell model that sign depends on which side of the threshold $w_d$ falls, with the threshold taken from the full splitting.

## Consequence for the calculation

For this quantity the 3d shell belongs in the valence. Dropping it from the model leaves $\frac32\xi_p$, which with the neutral-atom constants is $+126$ meV for chlorine and $+37$ meV for oxygen, with no route to inversion. In this model inversion requires the d shell, but keeping it is not sufficient: the p-d separation must also be credible, most of all near the threshold, where a small error can change the sign. A useful diagnostic is to switch the spin-orbit term on in the anion and cation spheres separately, as was done above.

The two-shell model omits other admixtures. Cation p character, for instance, would add a positive term of its own. It need not reduce the d weight, however: a cation p level above the valence top pushes the anion p level down, which raises the effective $\delta$ and can increase $w_d$. At a given d weight it replaces anion p weight, so to first order it raises the d weight needed for inversion only if its spin-orbit constant exceeds $\xi_p$, and lowers it if that constant is smaller. Away from the zone centre the Bloch phases differ, e and t2 orbitals can both mix with p, and the simple weighted difference no longer applies. The numerical output below gives the full set of values.

## Calculated quantities

```
m of x+iy: +1 ; m of its t2 partner yz+i zx: -1
L.S in p : Gamma8 +0.50, Gamma7 -1.00
L.S in t2: Gamma8 -0.50, Gamma7 +1.00
Free LDA atoms; sphere radius 1.0 bohr
Cl 3p: xi 84.0 meV, from Dirac splitting 85.3 meV
   inside sphere: 0.990 of xi, 0.110 of the norm
Cu 3d: xi 109.8 meV, from Dirac splitting 112.0 meV
   inside sphere: 0.994 of xi, 0.598 of the norm
O 2p: xi 24.5 meV, from Dirac splitting 24.6 meV
   inside sphere: 0.981 of xi, 0.431 of the norm
Zn 3d: xi 144.9 meV, from Dirac splitting 147.6 meV
   inside sphere: 0.996 of xi, 0.674 of the norm
Cu-Cl pair, d above p: delta 1.0 eV, V 1.2 eV
   d weight 0.692 ; inversion above w* = 0.433
   zero of exact splitting: d weight 0.443, delta -0.28 eV
   first order: p part +38.7, d part -114.0, sum -75.3 meV
   second order: via e +15.6, via bonding t2 -2.3 meV
   to second order -61.9 meV ; exact diagonalization -62.0 meV
   exact with only xi_p +38.3, only xi_d -98.8 meV
Zn-O pair, d below p, weaker mixing: delta -4.0 eV, V 1.5 eV
   d weight 0.100 ; inversion above w* = 0.145
   zero of exact splitting: d weight 0.147, delta -2.99 eV
   first order: p part +33.1, d part -21.7, sum +11.4 meV
   second order: via e +0.7, via bonding t2 -0.4 meV
   to second order +11.7 meV ; exact diagonalization +11.7 meV
   exact with only xi_p +33.1, only xi_d -21.3 meV
Zn-O pair, d below p, stronger mixing: delta -3.0 eV, V 2.0 eV
   d weight 0.200 ; inversion above w* = 0.145
   zero of exact splitting: d weight 0.147, delta -4.00 eV
   first order: p part +29.4, d part -43.5, sum -14.0 meV
   second order: via e +1.6, via bonding t2 -0.7 meV
   to second order -13.1 meV ; exact diagonalization -13.2 meV
   exact with only xi_p +29.4, only xi_d -42.4 meV
Wurtzite, crystal field 40 meV, Delta of the two Zn-O cases
   Delta +11.7: Gamma9 43.88, Gamma7 36.93 and -0.82 meV
   Gamma9 minus upper Gamma7: +6.95 meV
   Delta -13.2: Gamma9 35.60, Gamma7 45.26 and -0.86 meV
   Gamma9 minus upper Gamma7: -9.66 meV
```
